# Why metal gates screen soft dielectric phonons better than depleted polysilicon

**Question.** A silicon channel lies under a thin silicon dioxide interlayer, a film of high permittivity and a gate. The film's soft polar phonons produce electric fields that scatter the channel electrons. Why can a metal gate screen these phonons better than a polysilicon gate, which of plasma frequency, screening length and depletion is responsible, and how much scattering does the better screening remove?

## Mechanism

A polar vibration of the film is a pattern of dipoles, and the mobile charge of the gate answers it with image dipoles. The image of a dipole parallel to the gate points the opposite way, so the two fields tend to cancel in the channel. The image of a dipole normal to the gate points the same way, so the two fields add.

In a thin film these polarizations also differ in frequency. In-plane polarization puts little charge on the film's faces and stays near the bulk transverse frequency $\omega_{TO}$. Normal polarization charges the faces, and the resulting field stiffens the vibration. In this thin-film picture, the soft vibration is the one that a good gate cancels, while the harder one is enhanced.

A gate must meet three demands to form a good image: its carriers must keep up with the phonon, their screening charge must be thin, and it must lie close to the film.

## Do the gate carriers keep up, and how deep is their charge?

Let all fields vary as $e^{i\mathbf q\cdot\mathbf r-i\omega t}$ in the plane, without retardation. Describe a region seen from its surface by the effective permittivity

$$E=\frac{D_{\rm in}}{\varepsilon_0 q\,\phi},$$

where $D_{\rm in}$ is the displacement entering the region and $\phi$ the surface potential. A uniform half-space, with $\phi\propto e^{-qz}$, has $E$ equal to its permittivity.

Take a gate with carrier density $n$, charge $-e$, mass $m$ and lattice permittivity $\varepsilon_L$. In linear hydrodynamics, with density change $n_1$ and velocity $\mathbf v$,

$$-i\omega m\mathbf v=e\nabla\phi-\frac{m\beta^2}{n}\nabla n_1,\qquad i\omega n_1=n\nabla\!\cdot\mathbf v,\qquad \varepsilon_0\varepsilon_L\nabla^2\phi=en_1 .$$

The divergence of the first equation, with the other two inserted, gives

$$\beta^2\nabla^2n_1=(\omega_p^2-\omega^2)n_1,\qquad \omega_p^2=\frac{ne^2}{\varepsilon_0\varepsilon_Lm}.$$

Hence $n_1\propto e^{-\kappa z}$. With $\lambda=\beta/\omega_p$ and $w=\omega/\omega_p$,

$$\kappa^2=q^2+\frac{1-w^2}{\lambda^2},\qquad \phi=Ae^{-qz}+Be^{-\kappa z},\qquad en_1(0)=\varepsilon_0\varepsilon_L(\kappa^2-q^2)B .$$

No current crosses the surface, so $e\phi'=(m\beta^2/n)n_1'$ there. This gives

$$qA+\kappa B=\kappa B\,\lambda^2(\kappa^2-q^2)=\kappa B(1-w^2),$$

or $qA=-w^2\kappa B$. Therefore

$$E_b=\frac{\varepsilon_L(qA+\kappa B)}{q(A+B)}=\frac{\varepsilon_L(1-w^2)}{q/\kappa-w^2}.$$

Plasma frequency and screening length enter this one formula: the first through $w^2$, the second through $q/\kappa$. When $w^2$ is small compared with both 1 and $q/\kappa$, the response is static:

$$E_b=\varepsilon_L\sqrt{1+\frac1{q^2\lambda^2}}\approx\frac{\varepsilon_L}{q\lambda}\quad(q\lambda\ll1).$$

The length to compare is thus $\lambda/\varepsilon_L$, not $\lambda$. Polysilicon's field penetrates deeper, but through a more polarizable lattice.

## How depletion moves the image

Suppose a carrier-free layer of thickness $W$ and permittivity $\varepsilon$ covers a region of effective permittivity $E_b$. At distance $s$ from that region, continuity of potential and displacement requires

$$\phi\propto\cosh qs+\frac{E_b}{\varepsilon}\sinh qs .$$

Evaluating $\varepsilon\phi'/(q\phi)$ at $s=W$ gives

$$E_g=\varepsilon\,\frac{E_b+\varepsilon\tanh qW}{\varepsilon+E_b\tanh qW}.$$

For small $qW$ and large $E_b$, with $\varepsilon=\varepsilon_L=\varepsilon_s$ for silicon,

$$\frac1{E_g}\approx q\left(\frac{\lambda}{\varepsilon_s}+\frac W{\varepsilon_s}\right).$$

For this abrupt layer, depletion adds directly to the screening length; a smooth carrier profile need not follow this sum. If donors of density $N_D$ are fully uncovered to supply a gate charge $eN_g$ per area, $W=N_g/N_D$. A metal has no such layer.

## From the gate to the phonon noise

Let a mode coordinate $u_k$ have stiffness $K_k$ and produce the potential $c_ku_k$ in the channel. A test charge $\rho$ there adds $\rho c_ku_k$ to the energy $K_ku_k^2/2$. The mode relaxes to $u_k=-\rho c_k/K_k$ and lowers the potential per unit charge, $g$, by $c_k^2/K_k$. Classical thermal motion has $\langle u_k^2\rangle=kT/K_k$, so

$$S=\sum_k c_k^2\langle u_k^2\rangle=kT\,[g(\varepsilon_i)-g(\varepsilon_0^{f})].$$

Here $\varepsilon_i$ is the film permittivity with the soft ions clamped and $\varepsilon_0^f$ its static value. The gate carriers follow in both terms. Their own thermal noise is left out.

Let $t$ be the film thickness, $T=\tanh qt$, and $E_f$ the effective permittivity from the film towards the channel. By the layer formula, the film and gate together present $\varepsilon(E_g+\varepsilon T)/(\varepsilon+E_gT)$. A charge on the film's channel-side face then gives $g=G/(\varepsilon_0q)$, with

$$G(\varepsilon)=\frac{\varepsilon+E_gT}{P(\varepsilon)},\qquad P=T\varepsilon^2+(E_f+E_g)\varepsilon+E_fE_gT .$$

The interlayer, of thickness $d$ and permittivity $\varepsilon_{il}$, reduces every phonon potential by the same factor $\tau=[\cosh qd+(\varepsilon_s/\varepsilon_{il})\sinh qd]^{-1}$. The dimensionless noise weight is therefore

$$\Omega=\frac{\varepsilon_0qS}{kT}=\tau^2[G(\varepsilon_i)-G(\varepsilon_0^f)].$$

The roots of $P$ are the interface modes:

$$\varepsilon_\pm=\frac{-(E_f+E_g)\pm\sqrt{(E_f+E_g)^2-4T^2E_fE_g}}{2T}.$$

For one undamped oscillator, $\varepsilon(\omega)=\varepsilon_i+(\varepsilon_0^f-\varepsilon_i)\omega_{TO}^2/(\omega_{TO}^2-\omega^2)$. Setting this equal to a root $\varepsilon_k$ and solving for the frequency gives

$$\omega_k^2=\omega_{TO}^2\,\frac{\varepsilon_0^f-\varepsilon_k}{\varepsilon_i-\varepsilon_k}.$$

Partial fractions of $G$ assign each mode its weight:

$$\Omega_k=\tau^2R_k\left[\frac1{\varepsilon_i-\varepsilon_k}-\frac1{\varepsilon_0^f-\varepsilon_k}\right],\qquad R_k=\frac{\varepsilon_k+E_gT}{T(\varepsilon_k-\varepsilon_{\rm other})}.$$

The more negative root $\varepsilon_-$ is the soft branch. For a strongly screening gate $\varepsilon_-\approx-E_g/T$ and $R_-\approx(1-T^2)/T$, so

$$\Omega_{\rm soft}\approx\tau^2\,\frac{T(1-T^2)(\varepsilon_0^f-\varepsilon_i)}{E_g^2}.$$

This is the sense in which a better gate screens soft phonons: their weight falls as $1/E_g^2$. The other root tends to $-E_fT$ and keeps a finite weight.

## When does the total noise fall?

First take a very thin film between silicon half-spaces, with no interlayer and $x=qt\ll1$. A gate without carriers has $E_g=E_f=\varepsilon_s$, and

$$G\approx\frac1{2\varepsilon_s}-\frac{x}{4\varepsilon_s^2}\left(\varepsilon-\frac{\varepsilon_s^2}{\varepsilon}\right).$$

For an ideal metal, $E_g\to\infty$ and $G\approx x/\varepsilon$. The two weights are

$$\Omega_{\rm inert}=\frac x4\left[\frac{\varepsilon_0^f-\varepsilon_i}{\varepsilon_s^2}+\frac1{\varepsilon_i}-\frac1{\varepsilon_0^f}\right],\qquad \Omega_{\rm metal}=x\left[\frac1{\varepsilon_i}-\frac1{\varepsilon_0^f}\right].$$

The first term in the bracket is the in-plane part, and the metal removes it. The remainder is the normal part. Its image doubles the potential and so quadruples the noise.

For any thickness, compare a gate $E_g$ with an ideal metal, for which $G_\infty=T/(\varepsilon+E_fT)$. Over a common denominator the difference has the numerator

$$(\varepsilon+E_gT)(\varepsilon+E_fT)-TP=(1-T^2)\varepsilon^2,$$

because the terms linear in $\varepsilon$ and the constants cancel. Thus

$$F=G-G_\infty=\frac{(1-T^2)\varepsilon^2}{P(\varepsilon)(\varepsilon+E_fT)}>0 .$$

The metal has the smaller total weight if $F(\varepsilon_i)>F(\varepsilon_0^f)$, that is, if $1/F$ is larger at $\varepsilon_0^f$. Expanding,

$$\frac{1-T^2}{F}=T\varepsilon+(E_f+E_g+E_fT^2)+\frac{TE_f(E_f+2E_g)}{\varepsilon}+\frac{T^2E_f^2E_g}{\varepsilon^2}.$$

Subtract the values at $\varepsilon_i$ and $\varepsilon_0^f$, then multiply by $\varepsilon_i\varepsilon_0^f/[T(\varepsilon_0^f-\varepsilon_i)]$. The condition becomes

$$\varepsilon_0^f\varepsilon_i>E_f(E_f+2E_g)+E_f^2E_gT\left(\frac1{\varepsilon_i}+\frac1{\varepsilon_0^f}\right).$$

In the thin silicon-clad limit this is $\varepsilon_0^f\varepsilon_i>3\varepsilon_s^2$. Screening of the soft branch and reduction of the total noise are therefore different matters.

## Numbers for a hafnium-dioxide-like film

Take rough HfO2-like values: $\varepsilon_0^f=22$, $\varepsilon_i=6.6$, $\hbar\omega_{TO}=12$ meV and $t=3$ nm, on 0.7 nm of SiO2 with permittivity 3.9. The temperature is 300 K and $q=0.5\ \mathrm{nm^{-1}}$, comparable with the thermal electron wavevector of 0.36 nm$^{-1}$. The polysilicon has $10^{20}$ donors per cm$^3$ and a gate charge of $10^{13}$ per cm$^2$. The metal is a free-electron gas of $5\times10^{22}$ per cm$^3$ with $\varepsilon_L=1$. The film, interlayer and $q$ are held fixed while the gate changes.

**Plasma frequency.** With a conductivity mass of 0.26 free-electron masses in polysilicon and the free-electron mass in the metal, the plasma energies are 0.213 eV and 8.3 eV. The polysilicon soft branch lies at 14.95 meV, so $w^2=(0.01495/0.213)^2\approx0.005$. With collisions neglected, including this motion changes $E_b$ of undepleted polysilicon by 1 %. Damping enters at first order in frequency and is larger: collisions at mobilities of 80 to 30 cm$^2$/Vs give $E_b$ an imaginary part of 4 to 10 %, or 1 to 3 % of $E_g$ behind the depletion layer, and Landau damping alone gives $E_b$ about 6 %. To this accuracy both gates keep up.

**Screening length.** For a static response $\lambda$ is the Thomas-Fermi length, $\lambda^2=\varepsilon_0\varepsilon_L/(e^2\,\partial n/\partial\zeta)$, with $\zeta$ the chemical potential. Polysilicon is given six valleys with a density-of-states mass of 0.32 free-electron masses each. The lengths are then 0.604 nm for polysilicon and 0.060 nm for the metal, a factor of ten. But $\lambda/\varepsilon_L$ is $0.604/11.7=0.052$ nm for polysilicon and 0.060 nm for the metal. In this Thomas-Fermi description, undepleted polysilicon would have $E_g=40.5$, above the metal's 33.1. A Lindhard response with specular reflection and isotropic valleys lowers these to about 35 and 31, keeping the order.

**Depletion.** The width is $W=10^{13}/10^{20}\ \mathrm{cm}=1.0$ nm, and $W/\varepsilon_s=0.085$ nm exceeds either screening term. It lowers $E_g$ of polysilicon from 40.5 to 17.65. In this model, depletion is what places polysilicon behind the metal.

For the polysilicon branches, $T=0.905$ and $E_f=6.476$ give $\varepsilon_-=-21.3$ and $R_-=0.368$. With $\tau^2=0.2197$,

$$\Omega_{\rm soft}=0.2197\times0.368\left(\frac1{27.9}-\frac1{43.3}\right)\approx1.03\times10^{-3}.$$

The three gates compare as follows, with weights in units of $10^{-3}$:

| Gate | $E_g$ | Soft | Hard | Sum |
|---|---:|---:|---:|---:|
| No carriers | 11.7 | 2.08 | 6.59 | 8.67 |
| Polysilicon | 17.65 | 1.03 | 7.60 | 8.64 |
| Metal | 33.1 | 0.35 | 8.29 | 8.64 |

The metal cuts the soft weight threefold relative to depleted polysilicon. The strong-screening limit would give $(33.1/17.65)^2\approx3.5$, but it is only a rough guide here: $E_g/T$ is not large compared with $\varepsilon_0^f$, and the limiting formula overstates the weights themselves by about 45 % for the metal and 70 % for polysilicon. The hard weight rises by 9 %, and at this $q$ the sum hardly moves. At $q=0.05$ to $0.2\ \mathrm{nm^{-1}}$ the metal's sum is 5 to 8 % larger than polysilicon's.

As a test, the ionic polarization of the film was divided into 150 layers and diagonalized for each of the three gates. The branch energies agreed with the formulas within 0.1 % and the weights within 0.2 %. The in-plane share of the squared polarization was 0.70 to 0.80 in the soft branch and 0.20 to 0.30 in the hard one. The soft branch is thus mainly, but not purely, in-plane. At this thickness its polarization also gathers towards the gate, and its in-plane and normal parts produce opposing potentials in the channel, so the image argument is only a guide.

For an ideal metal, the criterion gives the sign of the change in the sum, though not its size. At this $q$, an ideal metal lowers the total relative to the polysilicon gate only if $\varepsilon_0^f$ exceeds 58, with the other parameters fixed; here it is 22. At $\varepsilon_0^f=200$ the ideal metal does lower it, but by just 1.8 %. The hard branch then lies near 50 meV, where classical noise is a poor approximation.

## What this means for mobility

Treat the scattering as nearly elastic. The golden rule with potential noise $S$ and a two-dimensional band of mass $m_c$ gives

$$\frac1{\tau_m}=\frac{2\pi}{\hbar}\,\frac{m_c}{(2\pi)^2\hbar^2}\int_0^{2\pi}e^2S(q)(1-\cos\theta)\,d\theta,\qquad q=2k\sin\frac\theta2 .$$

With $m_c=0.19$ free-electron masses and electron energy $kT$, the limit $\mu=e\tau_m/m_c$ is 376 cm$^2$/Vs for polysilicon and 373 cm$^2$/Vs for the metal. Static screening by $8\times10^{12}$ channel electrons per cm$^2$ raises these to about 4750 and 4720 cm$^2$/Vs. That estimate uses the long-wavelength polarizability and so overstates the screening. The large spread shows that neither value predicts a device mobility. In both estimates, however, changing the gate alters the limit by about 1 % or less, and the metal's limit is slightly lower. The sign of so small a difference is not reliable: with emission and absorption at the branch energies and a thermal average, the unscreened limits of the two gates agree within about 0.3 %.

## How far the model reaches

The film thickness, interlayer and doping are meant to represent an HfO2 transistor stack roughly. The interlayer field, 4.6 MV/cm, is high, but below the roughly 10 MV/cm at which good SiO2 breaks down. The gate comparison depends strongly on the assumption of an abrupt, empty depletion layer. A finite-temperature Thomas-Fermi profile leaves $3.4\times10^{18}$ carriers per cm$^3$ at the polysilicon surface. This raises $E_g$ to 25 and lowers the soft weight to $0.57\times10^{-3}$, so the metal's advantage shrinks from 3.0 to about 1.6.

At the surface of the same profile the local plasma energy is 39 meV, still above the soft branch. A density near $5\times10^{17}$ per cm$^3$ would bring it down to that branch, but the plasma energy only sets the scale of the resonance. For a uniform gas the surface mode obeys $E_b+E_{\rm out}=0$, with $E_{\rm out}$ the effective permittivity of the stack seen from the gate; at long wavelengths $E_{\rm out}\to\varepsilon_s$ and the mode lies at $\omega_p/\sqrt2$. At $q=0.5\ \mathrm{nm^{-1}}$ the screening length of so dilute a gas exceeds $1/q$. In the hydrodynamic model its pressure then raises the surface mode to about 46 meV, well above the plasma energy and the soft branch. Absorption of phonon energy by the surface carriers remains possible and is not described by the static gate response.

A real gate metal is not a free-electron gas. Doubling its $\lambda/\varepsilon_L$ to 0.12 nm would bring it close to the abrupt-depletion value for polysilicon, $0.052+0.085=0.137$ nm. Its $E_g$ would then be about 17, below the 25 of the smooth polysilicon profile, so within the Thomas-Fermi description the order of the two gates could reverse. That description lets the polysilicon electrons reach the oxide. Their wavefunctions nearly vanish there, which moves the screening charge deeper by a distance comparable with $\lambda$. Even undepleted polysilicon may then screen less well than the free-electron metal. Electron spill-out, also neglected, shifts the metal's image charge as well.

If the film's purely electronic permittivity is 5, its harder phonons, which raise this to $\varepsilon_i=6.6$, carry about 0.27 of the soft oscillator's static weight under the metal gate. Quantum motion raises the noise of the metal's hard branch by 4 %, but its 18 meV is not small beside $kT=26$ meV, so the elastic mobility estimate is crude. Placing the channel charge 1.5 nm deep multiplies the unscreened noise at this $q$ by 0.22 for every gate, leaving the comparison at fixed $q$ unchanged; it shifts weight to smaller $q$, and the metal's unscreened elastic limit then lies about 2 % below polysilicon's.

Within this model, a metal does screen the soft branch better, mainly because it avoids depletion. The elastic estimate gives no large mobility gain from this screening alone. It does not exclude a gain from effects left out here, such as a change in fixed charge, interlayer or gate-carrier noise.

## Calculated quantities

```
Temperature 300 K, kT = 25.85 meV
Film: t = 3.0 nm, e0 = 22.0, ei = 6.6, TO = 12.0 meV
Interlayer 0.7 nm, permittivity 3.9; Si 11.7
Wavevector q = 0.5 1/nm; thermal k = 0.359 1/nm
Poly donors 1.0e+20, metal 5.0e+22 cm^-3
Poly masses: conductivity 0.26, DOS 0.32 m0, 6 valleys
Gate charge 1.0e+13 cm^-2
Plasma energy: poly 0.213 eV, metal 8.30 eV
Screening length: poly 0.604, metal 0.0604 nm
lam/eps_L: poly 0.0516, metal 0.0604 nm
Depletion width W = 1.00 nm, W/eps_s = 0.0855 nm
W as equivalent film thickness at e0: 1.88 nm
E_g of undepleted poly: 40.5
Channel side: Ef = 6.476, transfer squared = 0.2197
[no carriers] E_g = 11.70
  branch energies: soft 15.70, hard 18.29 meV
  weights x1000: soft 2.075, hard 6.593, sum 8.668
  in-plane share: soft 0.800, hard 0.200
[polysilicon] E_g = 17.65
  branch energies: soft 14.95, hard 18.15 meV
  weights x1000: soft 1.033, hard 7.604, sum 8.636
  in-plane share: soft 0.751, hard 0.249
[metal] E_g = 33.13
  branch energies: soft 13.91, hard 18.04 meV
  weights x1000: soft 0.348, hard 8.294, sum 8.642
  in-plane share: soft 0.702, hard 0.298
Soft weight, poly over metal: 2.97
Thin film sum/(qt): metal 0.1061, inert 0.0546
Thin-film threshold 3*eps_s^2 = 410.7; e0*ei = 145.2
Threshold e0, ideal metal against no carriers: 41.1
Threshold e0, ideal metal against poly: 58.1
Sum change, poly to ideal metal, e0 = 200: -1.78 %
Mobility limit, bare: inert 377, poly 376, metal 373 cm2/Vs
Mobility limit, channel-screened: inert 4782, poly 4752, metal 4715 cm2/Vs
Channel density for screening 8.0e+12 cm^-2
Smooth depletion: E_g = 24.95, soft weight x1000 = 0.569
Poly surface density 3.43e+18 cm^-3, plasma 39.4 meV
Density resonant with poly soft branch: 4.93e+17 cm^-3
Gate dynamics change undepleted poly E_g by 1.00 %
Quantum over classical noise, metal hard branch: 1.040
Noise factor for channel depth 1.5 nm: 0.223
Static weight of harder film phonons over soft: 0.265
Interlayer field 4.64 MV/cm
```
